# Second size moment for Smoluchowski merging with the product kernel: a numerical check

```python
"""
Result under test: for Smoluchowski merging with kernel K_ij = i*j,
  dn_k/dt = (1/2) sum_{i+j=k} K_ij n_i n_j - n_k sum_j K_kj n_j,
and n_k(0) = 1 for k = 1 and 0 otherwise, the second size moment
  M2 = sum k^2 n_k equals 1/(1-t) for t < 1 and diverges at t = 1.
n_k: density of clusters of k atoms in units of the total atom density;
t: time in units of 1/(monomer pair rate constant * total atom density);
Mp = sum k^p n_k.  The worked example sets the clock with rough values
typical of Ag adatoms on Ag(100) and sizes some of the effects the model neglects.
"""
from fractions import Fraction
from math import factorial
import numpy as np
from scipy import constants, ndimage
from scipy.integrate import solve_ivp
from scipy.sparse import coo_matrix
from scipy.sparse.csgraph import connected_components
from scipy.special import gammaln

rng = np.random.default_rng(12345)


def integrate_rates(kernel, start, times):
    """Integrate the rate equations as defined, for sizes up to kmax."""
    kmax = len(start)
    size = np.arange(1, kmax + 1)
    merged_size = np.add.outer(size, size).ravel()

    def rhs(_, n):
        flux = kernel * np.outer(n, n)
        gain = 0.5 * np.bincount(merged_size, weights=flux.ravel())
        return gain[1:kmax + 1] - flux.sum(axis=1)

    sol = solve_ivp(rhs, (0.0, times[-1]), start, method="DOP853",
                    t_eval=times, rtol=1e-9, atol=1e-13)
    assert sol.success
    return sol.y.T


def moment(n, p):
    return float(np.sum(np.arange(1, len(n) + 1, dtype=float)**p * n))


# Direct integration for the product kernel
kmax = 300
sizes = np.arange(1, kmax + 1, dtype=float)
product_kernel = np.outer(sizes, sizes)
monomers = np.zeros(kmax)
monomers[0] = 1.0
times = [0.3, 0.5, 0.7, 1.5]
states = integrate_rates(product_kernel, monomers, times)
print("Direct integration, product kernel (dimensionless)")
for t, n in zip(times[:3], states[:3]):
    m0, m1, m2, m3 = [moment(n, p) for p in range(4)]
    assert abs(m0 - (1 - t / 2)) < 1e-6
    assert abs(m1 - 1) < 1e-6
    assert abs(m2 * (1 - t) - 1) < 1e-5
    assert abs(m3 * (1 - t)**3 - 1) < 1e-4
    log_n = ((sizes - 2) * np.log(sizes) - gammaln(sizes + 1)
             + (sizes - 1) * np.log(t) - sizes * t)
    assert np.max(np.abs(n - np.exp(log_n))) < 1e-7
    print(f"t={t:.1f}: M0={m0:.4f} M1={m1:.4f} M2={m2:.4f} "
          f"M3={m3:.4f}; 1/(1-t)={1 / (1 - t):.4f}")
mass_after = moment(states[3], 1)
# after the divergence the size cutoff barely changes the total mass,
# but it distorts the individual densities, most of all near the cutoff
assert abs(mass_after - 1 / times[3]) < 2e-3
print(f"t=1.5: mass in finite clusters M1={mass_after:.4f}, "
      f"1/t={1 / times[3]:.4f}")

# Exact recursion for the coefficients, and the equation T exp(-T) = y
coeff = [Fraction(0), Fraction(1)]
for k in range(2, 61):
    s = sum(i * (k - i) * coeff[i] * coeff[k - i] for i in range(1, k))
    coeff.append(s / (2 * (k - 1)))
    assert coeff[k] == Fraction(k**(k - 2), factorial(k))
y = 0.2
tree = sum(k * float(coeff[k]) * y**k for k in range(1, 61))
assert abs(tree * np.exp(-tree) - y) < 1e-10
print("a_2, a_3, a_4 from recursion:", *[str(c) for c in coeff[2:5]])


# Explicit series close to and at the divergence
def second_moment_series(t, last):
    k = np.arange(1, last + 1, dtype=float)
    return float(np.sum(np.exp(k * np.log(k) - gammaln(k + 1)
                               + (k - 1) * np.log(t) - k * t)))


for t in (0.9, 0.99):
    value = second_moment_series(t, 10**6)
    assert abs(value * (1 - t) - 1) < 1e-6
    print(f"Series for M2 at t={t}: {value:.4f}")
for last in (10**4, 10**6):
    value = second_moment_series(1.0, last)
    law = np.sqrt(2 * last / np.pi)
    assert abs(value / law - 1) < 0.02
    print(f"t=1, sum to k={last}: {value:.2f}; sqrt(2K/pi)={law:.2f}")

# A start that already holds dimers: M2 = mu/(1 - mu t)
with_dimers = np.zeros(kmax)
with_dimers[0], with_dimers[1] = 0.8, 0.1
mu = moment(with_dimers, 2)
m2_dimers = moment(integrate_rates(product_kernel, with_dimers, [0.5])[0], 2)
assert abs(m2_dimers - mu / (1 - mu * 0.5)) < 1e-4
print(f"Start with M2(0)={mu:.2f}: M2(0.5)={m2_dimers:.4f}")


# Random merging of a finite set of atoms: each atom pair links at rate 1/N
def random_merging(atoms, t, runs):
    result = np.empty(runs)
    for r in range(runs):
        links = rng.poisson(atoms * t / 2)
        a, b = rng.integers(0, atoms, size=(2, links))
        graph = coo_matrix((np.ones(links), (a, b)), shape=(atoms, atoms))
        _, label = connected_components(graph, directed=False)
        s = np.bincount(label).astype(float)
        result[r] = np.sum(s**2) / atoms
    return result.mean(), result.std(ddof=1) / np.sqrt(runs)


mc, mc_err = random_merging(100000, 0.5, 20)
assert abs(mc - 2.0) < 0.03
print(f"Random merging, 100000 atoms, t=0.5: M2={mc:.3f} +- {mc_err:.3f}")

# Worked example: rough inputs typical of Ag adatoms on Ag(100)
coverage = 0.01            # ML
deposition_time = 1.0      # s
temperature = 140.0        # K
barrier = 0.40             # eV
attempt = 1e13             # 1/s
capture = 3.0              # capture number of a monomer
spacing = 0.29             # nm, surface lattice spacing
terrace = 100.0            # nm, edge of a square terrace
dimer_bond = 0.20          # eV
barrier_error = 0.02       # eV
kT = constants.k * temperature / constants.e
hop = attempt * np.exp(-barrier / kT)     # 1/s, per direction
diffusion = hop * spacing**2              # nm2/s
pair_rate = 2 * capture * diffusion       # nm2/s
density = coverage / spacing**2           # 1/nm2
clock = 1 / (pair_rate * density)         # s
print("Example inputs (rough, Ag on Ag(100))")
print(f"coverage {coverage} ML in {deposition_time} s; T={temperature} K")
print(f"barrier {barrier:.2f} eV, attempt rate {attempt:.0e} 1/s")
print(f"capture number {capture}, lattice spacing {spacing} nm")
print(f"kT={kT:.5f} eV; hop rate per direction={hop:.4f} 1/s")
print(f"D={diffusion:.3e} nm2/s; pair rate constant={pair_rate:.3e} nm2/s")
print(f"monomer density={density:.4f} 1/nm2; time unit={clock:.1f} s")
for t in (0.5, 0.9):
    print(f"t={t}: {t * clock:.1f} s, model M2={1 / (1 - t):.2f}")

# Neglected effects, for the numbers of the example
print("Neglected effects")
small = 60
start = np.zeros(small)
start[0] = 1.0
is_monomer = (np.arange(small) == 0).astype(float)
monomer_kernel = 0.5 * np.add.outer(is_monomer, is_monomer)
m2_mobile = moment(integrate_rates(monomer_kernel, start, [0.9])[0], 2)
m2_equal = moment(integrate_rates(np.ones((small, small)), start,
                                  [0.9])[0], 2)
assert m2_mobile < 1.9
assert abs(m2_equal - 1.9) < 1e-5
print(f"only monomers mobile, t=0.9: M2={m2_mobile:.3f}")
print(f"all pairs at monomer rate, t=0.9: M2={m2_equal:.3f}")

atoms = int(round(density * terrace**2))
print(f"terrace {terrace:.0f} nm x {terrace:.0f} nm: {atoms} atoms")
for t in (0.5, 0.9):
    finite, err = random_merging(atoms, t, 2000)
    assert finite < 1 / (1 - t) + 4 * err
    print(f"finite terrace, t={t}: M2={finite:.2f} +- {err:.2f}")

occupied = rng.random((3000, 3000)) < coverage
labels, _ = ndimage.label(occupied)
landed = np.bincount(labels.ravel())[1:].astype(float)
mu_landed = np.sum(landed**2) / np.sum(landed)
assert abs(mu_landed - (1 + 4 * coverage)) < 0.006
print(f"one random deposit: M2(0)={mu_landed:.4f}, 1+4*coverage="
      f"{1 + 4 * coverage:.4f}")
print(f"  divergence moves to t={1 / mu_landed:.3f}; "
      f"M2(0.9)={mu_landed / (1 - 0.9 * mu_landed):.1f}")
print(f"deposition time / time unit={deposition_time / clock:.2e}")
breakup = 6 * attempt * np.exp(-(barrier + dimer_bond) / kT) * clock
assert breakup < 0.01
assert deposition_time / clock < 0.01
print(f"dimer bond {dimer_bond:.2f} eV: separations (also brief) per time unit={breakup:.1e}")
print(f"barrier off by {barrier_error} eV: clock changes by factor "
      f"{np.exp(barrier_error / kT):.1f}")
print("tests ok")
```

It prints:

```
Direct integration, product kernel (dimensionless)
t=0.3: M0=0.8500 M1=1.0000 M2=1.4286 M3=2.9155; 1/(1-t)=1.4286
t=0.5: M0=0.7500 M1=1.0000 M2=2.0000 M3=8.0000; 1/(1-t)=2.0000
t=0.7: M0=0.6500 M1=1.0000 M2=3.3333 M3=37.0370; 1/(1-t)=3.3333
t=1.5: mass in finite clusters M1=0.6667, 1/t=0.6667
a_2, a_3, a_4 from recursion: 1/2 1/2 2/3
Series for M2 at t=0.9: 10.0000
Series for M2 at t=0.99: 100.0000
t=1, sum to k=10000: 79.12; sqrt(2K/pi)=79.79
t=1, sum to k=1000000: 797.22; sqrt(2K/pi)=797.88
Start with M2(0)=1.20: M2(0.5)=3.0000
Random merging, 100000 atoms, t=0.5: M2=2.008 +- 0.004
Example inputs (rough, Ag on Ag(100))
coverage 0.01 ML in 1.0 s; T=140.0 K
barrier 0.40 eV, attempt rate 1e+13 1/s
capture number 3.0, lattice spacing 0.29 nm
kT=0.01206 eV; hop rate per direction=0.0399 1/s
D=3.353e-03 nm2/s; pair rate constant=2.012e-02 nm2/s
monomer density=0.1189 1/nm2; time unit=418.0 s
t=0.5: 209.0 s, model M2=2.00
t=0.9: 376.2 s, model M2=10.00
Neglected effects
only monomers mobile, t=0.9: M2=1.631
all pairs at monomer rate, t=0.9: M2=1.900
terrace 100 nm x 100 nm: 1189 atoms
finite terrace, t=0.5: M2=2.00 +- 0.00
finite terrace, t=0.9: M2=8.20 +- 0.10
one random deposit: M2(0)=1.0408, 1+4*coverage=1.0400
  divergence moves to t=0.961; M2(0.9)=16.4
deposition time / time unit=2.39e-03
dimer bond 0.20 eV: separations (also brief) per time unit=6.3e-06
barrier off by 0.02 eV: clock changes by factor 5.2
tests ok
```
